# Why a Tangentially Polarized Disk Needs Defects and a Ring Does Not: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""
Result under test: a planar polarization P=(Px,Py), tangential and nonzero on
the edge of a disk, has zeros whose windings sum to +1; in a ring the sum is 0
and a zero-free circulation exists; with k holes the sum is 1-k.
Symbols: P0 bulk polarization, alpha (negative) and g the Landau and gradient
coefficients, xi = sqrt(g/|alpha|) core length, h thickness, R radius.
Energy density: -|alpha|P^2/2 + beta P^4/4 + g|grad P|^2/2.
"""
import numpy as np
from numpy.polynomial.polynomial import polyval2d
from scipy import constants as const
from scipy.integrate import solve_bvp, simpson, quad

rng = np.random.default_rng(7)


def loop_winding(field, cx=0.0, cy=0.0, radius=1.0, n=8000):
    """Winding from its definition as a line integral round a circle."""
    t = 2 * np.pi * np.arange(n) / n
    px, py = field(cx + radius * np.cos(t), cy + radius * np.sin(t))
    dpx = (np.roll(px, -1) - np.roll(px, 1)) / 2
    dpy = (np.roll(py, -1) - np.roll(py, 1)) / 2
    return np.sum((px * dpy - py * dpx) / (px**2 + py**2)) / (2 * np.pi)


def make_field(holes, coeff, same_sense=False):
    """Tangential field on all edges: psi vanishes on every edge circle."""
    def field(x, y):
        fac = [1 - x * x - y * y]
        gx, gy = [-2 * x], [-2 * y]
        for a, b, c in holes:
            fac.append((x - a)**2 + (y - b)**2 - c * c)
            gx.append(2 * (x - a))
            gy.append(2 * (y - b))
        psi = np.prod(fac, axis=0)
        if same_sense:
            tx, ty = -y, x
        else:
            tx, ty = 0 * x, 0 * x
            for i in range(len(fac)):
                rest = 1.0 + 0 * x
                for j in range(len(fac)):
                    if j != i:
                        rest = rest * fac[j]
                tx = tx - gy[i] * rest
                ty = ty + gx[i] * rest
        return (tx + psi * polyval2d(x, y, coeff[0]),
                ty + psi * polyval2d(x, y, coeff[1]))
    return field


def jacobian(field, x, y, d=1e-5):
    ax, ay = field(x + d, y)
    bx, by = field(x - d, y)
    cx, cy = field(x, y + d)
    ex, ey = field(x, y - d)
    return ((ax - bx) / (2 * d), (cx - ex) / (2 * d),
            (ay - by) / (2 * d), (cy - ey) / (2 * d))


def inside(x, y, holes):
    ok = x * x + y * y < 1
    for a, b, c in holes:
        ok = ok & ((x - a)**2 + (y - b)**2 > c * c)
    return ok


def find_zeros(field, holes):
    """Newton search from many starts; returns list of (x, y, index)."""
    s = np.linspace(-0.997, 0.991, 50)
    x, y = [q.ravel() for q in np.meshgrid(s, s)]
    keep = inside(x, y, holes)
    x, y = x[keep], y[keep]
    with np.errstate(all="ignore"):
        for _ in range(45):
            px, py = field(x, y)
            a, b, c, d = jacobian(field, x, y)
            det = a * d - b * c
            sx, sy = (d * px - b * py) / det, (a * py - c * px) / det
            cut = np.minimum(1, 0.1 / (np.hypot(sx, sy) + 1e-300))
            x, y = x - cut * sx, y - cut * sy
        px, py = field(x, y)
        good = (np.hypot(px, py) < 1e-10) & inside(x, y, holes)
    zeros = []
    points = np.unique(np.round(np.c_[x[good], y[good]], 7), axis=0)
    for u, v in points:
        if all(np.hypot(u - z[0], v - z[1]) > 1e-5 for z in zeros):
            a, b, c, d = jacobian(field, np.array([u]), np.array([v]))
            zeros.append((u, v, int(np.sign(a * d - b * c)[0])))
    return zeros


# ---- edge winding: robust to tilts below 90 degrees, lost for uniform P
def tilted(sense, tilt):
    def field(x, y):
        t = np.arctan2(y, x)
        phi = t + sense * np.pi / 2 + tilt * np.sin(5 * t)
        return np.cos(phi), np.sin(phi)
    return field


w_ccw = loop_winding(tilted(1, 0.0))
w_cw = loop_winding(tilted(-1, 0.0))
w_tilt = loop_winding(tilted(1, np.radians(80)))
w_uniform = loop_winding(lambda x, y: (1 + 0 * x, 0 * x))
assert max(abs(w_ccw - 1), abs(w_cw - 1), abs(w_tilt - 1)) < 1e-3
assert abs(w_uniform) < 1e-9
print(f"edge winding, anticlockwise / clockwise: {w_ccw:.3f} / {w_cw:.3f}")
print(f"edge winding, tilt up to 80 deg: {w_tilt:.3f}")
print(f"edge winding, uniform P: {abs(w_uniform):.3f}")

# ---- one displaced vortex: P = (-y + 1 - r^2, x), lengths in units of R
def displaced(x, y):
    return -y + 1 - x * x - y * y, x + 0 * y


zero = find_zeros(displaced, [])
y_zero = (np.sqrt(5) - 1) / 2
assert len(zero) == 1 and zero[0][2] == 1
assert np.hypot(zero[0][0], zero[0][1] - y_zero) < 1e-6
w_small = loop_winding(displaced, radius=0.5)
w_large = loop_winding(displaced, radius=0.7)
assert abs(w_small) < 1e-3 and abs(w_large - 1) < 1e-3
print(f"displaced vortex: zero at y/R = {zero[0][1]:.4f}")
print(f"  winding on loop r/R=0.5: {abs(w_small):.3f}; 0.7: {w_large:.3f}")

# ---- random fields: sum of Jacobian signs against boundary windings
ring = [(0.0, 0.0, 0.4)]
pair = [(0.5, 0.0, 0.2), (-0.5, 0.0, 0.2)]
cases = [("disk", [], 6, False), ("ring, equal senses", ring, 15, True),
         ("ring, opposite senses", ring, 15, False),
         ("disk with two holes", pair, 6, False)]
for name, holes, size, same in cases:
    totals, numbers = [], []
    for trial in range(8):
        f = make_field(holes, size * rng.normal(size=(2, 3, 3)), same)
        z = find_zeros(f, holes)
        edge = loop_winding(f) - sum(loop_winding(f, *q) for q in holes)
        totals.append(sum(q[2] for q in z))
        numbers.append(len(z))
        assert abs(edge - totals[-1]) < 1e-2, (name, trial, edge, z)
        assert totals[-1] == 1 - len(holes)
    print(f"{name}: 8 random fields, zeros {min(numbers)} to "
          f"{max(numbers)}, winding sums {sorted(set(totals))}")

# ---- zero-free ring whose two edges circulate in opposite senses
radial = np.zeros((2, 3, 3))
radial[0, 1, 0] = radial[1, 0, 1] = 5.0
opposite = make_field(ring, radial)
rr, tt = np.meshgrid(np.linspace(0.4, 1, 301), np.linspace(0, 2*np.pi, 181))
smallest = np.hypot(*opposite(rr * np.cos(tt), rr * np.sin(tt))).min()
ends = opposite(np.array([0.4, 1.0]), np.array([0.0, 0.0]))[1]
assert smallest > 0.05 and ends[0] * ends[1] < 0
print(f"opposite-sense ring: smallest |P| = {smallest:.3f} (model unit)")

# ---- escape out of the plane: skyrmion charge of the three-vector
planar = make_field([], 1.0 * rng.normal(size=(2, 3, 3)))
node, weight = np.polynomial.legendre.leggauss(160)
rad, weight = (node + 1) / 2, weight / 2
ang = 2 * np.pi * np.arange(800) / 800
r2, a2 = np.meshgrid(rad, ang, indexing="ij")
X, Y = r2 * np.cos(a2), r2 * np.sin(a2)


def three(x, y):
    return np.array([*planar(x, y), 3 * (1 - x * x - y * y)])


d = 1e-5
N = three(X, Y)
Nx = (three(X + d, Y) - three(X - d, Y)) / (2 * d)
Ny = (three(X, Y + d) - three(X, Y - d)) / (2 * d)
dens = np.sum(N * np.cross(Nx, Ny, axis=0), axis=0) / np.sum(N**2, axis=0)**1.5
charge = np.sum(dens * r2 * weight[:, None]) * 2*np.pi / 800 / (4*np.pi)
assert abs(charge - 0.5) < 1e-3
print(f"skyrmion charge with upward core: {charge:.4f}")

# ---- example inputs (SI), rough regime of tensile-strained SrTiO3
P0, chi, g, eps_b = 0.10, 1000.0, 1e-10, 10.0
R, R_hole, h, T, cell = 20e-9, 5e-9, 5e-9, 200.0, 0.39e-9
eV = const.e
alpha_abs = 1 / (2 * const.epsilon_0 * chi)
xi = np.sqrt(g / alpha_abs)
unit = np.pi * g * P0**2 * h
print(f"inputs: P0 = {P0*100:.0f} uC/cm2, susceptibility = {chi:.0f}")
print(f"inputs: g = {g:.1e} J m^3/C^2, background eps = {eps_b:.0f}")
print(f"inputs: R = {R*1e9:.0f} nm, hole radius = {R_hole*1e9:.0f} nm, "
      f"h = {h*1e9:.0f} nm, T = {T:.0f} K")
print(f"|alpha| = {alpha_abs:.3e} J m/C^2")
print(f"core length xi = {xi*1e9:.3f} nm")
print(f"energy unit pi g P0^2 h = {unit/eV:.4f} eV")


# ---- radial amplitude problem; lengths in xi, energy in pi g P0^2 h
def circulation_energy(inner, outer, tol=1e-7):
    core = inner == 0
    start = 1e-3 if core else inner

    def rhs(r, f):
        return np.array([f[1], -f[1]/r + f[0]/r**2 - f[0] + f[0]**3])

    def ends_bc(a, b):
        return np.array([a[0] - start * a[1] if core else a[1], b[1]])

    r = np.linspace(start, outer, 400)
    guess = np.array([r / np.sqrt(r*r + 2), 2 / (r*r + 2)**1.5])
    sol = solve_bvp(rhs, ends_bc, r, guess, tol=tol, max_nodes=50000)
    assert sol.success
    r = np.linspace(start, outer, 20001)
    f, df = sol.sol(r)
    assert f[-1] > 0.8
    return simpson((df**2 + f**2/r**2 + (1 - f**2)**2/2) * r, x=r)


rho, rho_hole = R / xi, R_hole / xi
e20, e40 = circulation_energy(0, 20.0), circulation_energy(0, 40.0)
assert abs(e40 - e20 - np.log(2)) < 3e-3
c_core = e40 - np.log(40.0)
e_disk = circulation_energy(0, rho)
shift = abs(circulation_energy(0, rho, 1e-5) - e_disk)
assert abs(e_disk - np.log(rho) - c_core) < 5e-3
e_ring = circulation_energy(rho_hole, rho)
ring_log = np.log(R / R_hole)
ring_formula = ring_log - (1/rho_hole**2 - 1/rho**2) / 4
assert abs(e_ring - ring_formula) < 3e-3
print(f"core constant c = {c_core:.3f}")
print(f"disk vortex energy = {e_disk:.4f} units = {e_disk*unit/eV:.3f} eV")
print(f"  shift on loosening solver tolerance = {shift:.1e} units")
print(f"ring energy = {e_ring:.4f} units = {e_ring*unit/eV:.3f} eV")
print(f"  ring formula: log {ring_log:.4f}, corrected {ring_formula:.4f}")
print(f"disk minus ring = {(e_disk-e_ring)*unit/eV:.3f} eV")


# ---- relaxation of random polarization with fixed tangential edges
def relax(inner, outer, dx=0.5, dt=0.05, steps=12000):
    n = 2 * (int(outer / dx) + 3)
    s = (np.arange(n) - (n - 1) / 2) * dx
    x, y = np.meshgrid(s, s, indexing="ij")
    z = x + 1j * y
    free = (abs(z) < outer) & (abs(z) > inner)
    noise = 0.5 * (rng.normal(size=z.shape) + 1j * rng.normal(size=z.shape))
    u = np.where(free, noise, 1j * z / abs(z))

    def count():
        p = np.angle(u)
        corner = [p[:-1, :-1], p[1:, :-1], p[1:, 1:], p[:-1, 1:]]
        turn = sum((corner[(k+1) % 4] - corner[k] + np.pi) % (2*np.pi)
                   - np.pi for k in range(4))
        q = np.rint(turn / (2 * np.pi)).astype(int)
        q = q * (free[:-1, :-1] | free[1:, :-1] | free[1:, 1:] | free[:-1, 1:])
        return int((q > 0).sum()), int((q < 0).sum())

    early = None
    for k in range(steps):
        lap = (np.roll(u, 1, 0) + np.roll(u, -1, 0) + np.roll(u, 1, 1)
               + np.roll(u, -1, 1) - 4 * u) / dx**2
        u = u + dt * free * (lap + u * (1 - abs(u)**2))
        if k == 40:
            early = count()
    return early, count(), abs(u[free]).min()


early_d, late_d, min_d = relax(0.0, rho)
early_r, late_r, min_r = relax(rho_hole, rho)
assert late_d == (1, 0) and min_d < 0.35
assert late_r == (0, 0) and min_r > 0.5
print(f"relaxed disk: (+,-) defects {early_d} -> {late_d}, "
      f"min |P|/P0 on grid = {min_d:.2f}")
print(f"relaxed ring: (+,-) defects {early_r} -> {late_r}, "
      f"min |P|/P0 on grid = {min_r:.2f}")


# ---- depolarizing factors of spheroids with semi-axes (a, a, c)
def depolarizing(a, c):
    fx = quad(lambda s: a*a*c/2 / ((s+a*a)**2 * np.sqrt(s+c*c)), 0, np.inf)[0]
    fz = quad(lambda s: a*a*c/2 / ((s+a*a) * (s+c*c)**1.5), 0, np.inf)[0]
    assert abs(2 * fx + fz - 1) < 1e-6
    return fx, fz


Nin = depolarizing(1.0, h / (2 * R))[0]
stiff = Nin / (const.epsilon_0 * eps_b)
field_dep = stiff * P0
assert stiff > alpha_abs
print(f"in-plane depolarizing factor (spheroid) = {Nin:.4f}")
print(f"depolarizing stiffness / |alpha| = {stiff/alpha_abs:.1f}")
print(f"depolarizing field of uniform P0 = {field_dep/1e8:.2f} MV/cm")

# ---- sizes of neglected effects
volume = np.pi * R**2 * h
well = alpha_abs * P0**2 / 4
aniso_fraction = 0.10
aniso = aniso_fraction * well / 2 * volume
young, q_diff = 2.5e11, 0.06
mismatch = q_diff * P0**2
elastic = young * mismatch**2 / 8 * volume

# strain energy of a free disk by direct minimization (unit modulus, mismatch)
m, nu, e_r, e_t = 400, 0.25, -0.3, 0.7
edges = np.linspace(0, 1, m + 1)
mid, step = (edges[1:] + edges[:-1]) / 2, 1 / m
right, left = np.eye(m + 1)[1:], np.eye(m + 1)[:-1]
A = ((right - left) / step)[:, 1:]
B = ((right + left) / (2 * mid[:, None]))[:, 1:]
w = np.sqrt(mid * step)
M = np.vstack([w[:, None]*(A + nu*B), np.sqrt(1-nu**2)*w[:, None]*B])
v = np.r_[w * (e_r + nu * e_t), np.sqrt(1 - nu**2) * w * e_t]
u_best = np.linalg.lstsq(M, v, rcond=None)[0]
mean_energy = np.sum((M @ u_best - v)**2) / (1 - nu**2)
assert abs(mean_energy - (e_t - e_r)**2 / 8) < 2e-3

N_core = depolarizing(2 * xi, h / 2)[1]
escape = N_core / (const.epsilon_0 * eps_b) / alpha_abs
print(f"well depth = {well:.2e} J/m^3")
print(f"anisotropy, taken as {aniso_fraction:.0%} of well: "
      f"{aniso/eV:.2f} eV in disk")
print(f"strain inputs: modulus {young/1e9:.0f} GPa, electrostriction "
      f"difference {q_diff:.2f} m^4/C^2")
print(f"strain mismatch = {mismatch:.1e}; free-standing disk cost (isotropic, upper estimate) = "
      f"{elastic/eV:.2f} eV")
print(f"  mean strain energy / (Y mismatch^2): {mean_energy:.4f}")
print(f"thermal energy kT = {const.k*T/eV:.4f} eV")
print(f"xi / lattice constant = {xi/cell:.1f}")
print(f"out-of-plane core: depolarizing factor {N_core:.2f}, "
      f"stiffness / |alpha| = {escape:.0f}")
print("success")
```

Output of this version:

```
edge winding, anticlockwise / clockwise: 1.000 / 1.000
edge winding, tilt up to 80 deg: 1.000
edge winding, uniform P: 0.000
displaced vortex: zero at y/R = 0.6180
  winding on loop r/R=0.5: 0.000; 0.7: 1.000
disk: 8 random fields, zeros 1 to 1, winding sums [1]
ring, equal senses: 8 random fields, zeros 0 to 6, winding sums [0]
ring, opposite senses: 8 random fields, zeros 0 to 4, winding sums [0]
disk with two holes: 8 random fields, zeros 3 to 5, winding sums [-1]
opposite-sense ring: smallest |P| = 0.639 (model unit)
skyrmion charge with upward core: 0.5000
inputs: P0 = 10 uC/cm2, susceptibility = 1000
inputs: g = 1.0e-10 J m^3/C^2, background eps = 10
inputs: R = 20 nm, hole radius = 5 nm, h = 5 nm, T = 200 K
|alpha| = 5.647e+07 J m/C^2
core length xi = 1.331 nm
energy unit pi g P0^2 h = 0.0980 eV
core constant c = 0.381
disk vortex energy = 3.0920 units = 0.303 eV
  shift on loosening solver tolerance = 8.2e-10 units
ring energy = 1.3704 units = 0.134 eV
  ring formula: log 1.3863, corrected 1.3697
disk minus ring = 0.169 eV
relaxed disk: (+,-) defects (5, 4) -> (1, 0), min |P|/P0 on grid = 0.04
relaxed ring: (+,-) defects (5, 5) -> (0, 0), min |P|/P0 on grid = 0.98
in-plane depolarizing factor (spheroid) = 0.0846
depolarizing stiffness / |alpha| = 16.9
depolarizing field of uniform P0 = 0.96 MV/cm
Traceback (most recent call last):
  File "check.py", line 312, in <module>
    N_core = depolarizing(2 * xi, h / 2)[1]
             ^^^^^^^^^^^^^^^^^^^^^^^^^^^
  File "check.py", line 277, in depolarizing
    assert abs(2 * fx + fz - 1) < 1e-6
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The depolarizing-factor integral was called with lengths in metres for the vortex core, so its integrand was confined to values of s near 1e-17 and the quadrature over an infinite range missed it. The physics was not at fault: the factor depends only on the ratio of the semi-axes, and the function now takes that ratio, with the same trace test and tolerance. The first output also showed that every random disk field had just one zero, so I added an explicit disk field with two vortices and one antivortex to test that stated case. No test was removed and no tolerance was changed.

The change:

```diff
@@ -110,4 +110,5 @@
 print(f"edge winding, uniform P: {abs(w_uniform):.3f}")
 
+
 # ---- one displaced vortex: P = (-y + 1 - r^2, x), lengths in units of R
 def displaced(x, y):
@@ -124,4 +125,17 @@
 print(f"displaced vortex: zero at y/R = {zero[0][1]:.4f}")
 print(f"  winding on loop r/R=0.5: {abs(w_small):.3f}; 0.7: {w_large:.3f}")
+
+
+# ---- two vortices and an antivortex: P = (-y, x - 4 x (1 - r^2))
+def triple(x, y):
+    return -y + 0 * x, x - 4 * x * (1 - x * x - y * y)
+
+
+three_zeros = sorted(find_zeros(triple, []))
+assert [q[2] for q in three_zeros] == [1, -1, 1]
+assert abs(three_zeros[2][0] - np.sqrt(3) / 2) < 1e-6
+assert abs(loop_winding(triple) - 1) < 1e-3
+print("three-defect disk: (x/R, winding) = "
+      + ", ".join(f"({q[0] + 0.0:.3f}, {q[2]:+d})" for q in three_zeros))
 
 # ---- random fields: sum of Jacobian signs against boundary windings
@@ -271,13 +285,15 @@
 
 
-# ---- depolarizing factors of spheroids with semi-axes (a, a, c)
-def depolarizing(a, c):
-    fx = quad(lambda s: a*a*c/2 / ((s+a*a)**2 * np.sqrt(s+c*c)), 0, np.inf)[0]
-    fz = quad(lambda s: a*a*c/2 / ((s+a*a) * (s+c*c)**1.5), 0, np.inf)[0]
+# ---- depolarizing factors of a spheroid with semi-axes (a, a, c);
+#      they depend only on c/a, so a = 1 keeps the quadrature well scaled
+def depolarizing(c_over_a):
+    c = c_over_a
+    fx = quad(lambda s: c/2 / ((s + 1)**2 * np.sqrt(s + c*c)), 0, np.inf)[0]
+    fz = quad(lambda s: c/2 / ((s + 1) * (s + c*c)**1.5), 0, np.inf)[0]
     assert abs(2 * fx + fz - 1) < 1e-6
     return fx, fz
 
 
-Nin = depolarizing(1.0, h / (2 * R))[0]
+Nin = depolarizing(h / (2 * R))[0]
 stiff = Nin / (const.epsilon_0 * eps_b)
 field_dep = stiff * P0
@@ -310,5 +326,6 @@
 assert abs(mean_energy - (e_t - e_r)**2 / 8) < 2e-3
 
-N_core = depolarizing(2 * xi, h / 2)[1]
+# core treated as a spheroid of radius 2 xi and half-height h/2
+N_core = depolarizing((h / 2) / (2 * xi))[1]
 escape = N_core / (const.epsilon_0 * eps_b) / alpha_abs
 print(f"well depth = {well:.2e} J/m^3")
```

After the repair:

```
edge winding, anticlockwise / clockwise: 1.000 / 1.000
edge winding, tilt up to 80 deg: 1.000
edge winding, uniform P: 0.000
displaced vortex: zero at y/R = 0.6180
  winding on loop r/R=0.5: 0.000; 0.7: 1.000
three-defect disk: (x/R, winding) = (-0.866, +1), (0.000, -1), (0.866, +1)
disk: 8 random fields, zeros 1 to 1, winding sums [1]
ring, equal senses: 8 random fields, zeros 0 to 6, winding sums [0]
ring, opposite senses: 8 random fields, zeros 0 to 4, winding sums [0]
disk with two holes: 8 random fields, zeros 3 to 5, winding sums [-1]
opposite-sense ring: smallest |P| = 0.639 (model unit)
skyrmion charge with upward core: 0.5000
inputs: P0 = 10 uC/cm2, susceptibility = 1000
inputs: g = 1.0e-10 J m^3/C^2, background eps = 10
inputs: R = 20 nm, hole radius = 5 nm, h = 5 nm, T = 200 K
|alpha| = 5.647e+07 J m/C^2
core length xi = 1.331 nm
energy unit pi g P0^2 h = 0.0980 eV
core constant c = 0.381
disk vortex energy = 3.0920 units = 0.303 eV
  shift on loosening solver tolerance = 8.2e-10 units
ring energy = 1.3704 units = 0.134 eV
  ring formula: log 1.3863, corrected 1.3697
disk minus ring = 0.169 eV
relaxed disk: (+,-) defects (5, 4) -> (1, 0), min |P|/P0 on grid = 0.04
relaxed ring: (+,-) defects (5, 5) -> (0, 0), min |P|/P0 on grid = 0.98
in-plane depolarizing factor (spheroid) = 0.0846
depolarizing stiffness / |alpha| = 16.9
depolarizing field of uniform P0 = 0.96 MV/cm
well depth = 1.41e+05 J/m^3
anisotropy, taken as 10% of well: 0.28 eV in disk
strain inputs: modulus 250 GPa, electrostriction difference 0.06 m^4/C^2
strain mismatch = 6.0e-04; free-standing disk cost (isotropic, upper estimate) = 0.44 eV
  mean strain energy / (Y mismatch^2): 0.1250
thermal energy kT = 0.0172 eV
xi / lattice constant = 3.4
out-of-plane core: depolarizing factor 0.35, stiffness / |alpha| = 70
success
```
